# Top and bridge adsorption sites: the energy advantage for equal populations: verification in Python

```python
"""
Result under test: on a square lattice with two bridge sites per top site,
dilute adsorbates with identical local vibrations have equal total top and
bridge populations when the top sites are lower in energy by
    delta = E_bridge - E_top = R T ln 2   (about 2.9 kJ/mol at 500 K).
Symbols: R gas constant, T temperature, delta energy advantage of a top site
(kJ/mol, between well bottoms), q vibrational partition function of a site.
Rough inputs for CO on Ni(100) set the size of neglected effects; the result
under test does not depend on them.
"""
import numpy as np
from itertools import combinations
from scipy.optimize import brentq
from scipy.constants import R, k, h, c, e, N_A, atomic_mass

T = 500.0                  # K
lattice_nm = 0.25          # rough surface lattice constant
mass_u = 28.0              # molecular mass
soft_cm = 50.0             # rough sideways mode, cm^-1
stiff_bridge_cm = 100.0    # trial bridge mode, cm^-1


def make_sites(size):
    """Periodic lattice; coordinates in half lattice constants."""
    period = 2 * size
    tops = {(2 * i, 2 * j) for i in range(size) for j in range(size)}
    bridges = set()
    for x, y in tops:
        for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
            bridges.add(((x + dx) % period, (y + dy) % period))
    return sorted(tops), sorted(bridges)


def level_sum(wavenumber, temp):
    """Harmonic levels summed one by one, from the well bottom."""
    n = np.arange(2000)
    return np.exp(-h * c * 100 * wavenumber * (n + 0.5) / (k * temp)).sum()


tops, bridges = make_sites(4)
assert len(bridges) == 2 * len(tops)


def top_fraction(delta, temp, top_cm=soft_cm, bridge_cm=soft_cm):
    """One molecule: explicit sum over every site and level."""
    q_top = level_sum(top_cm, temp)
    q_bridge = level_sum(bridge_cm, temp)
    w_top = sum(q_top * np.exp(1000 * delta / (R * temp)) for _ in tops)
    w_bridge = sum(q_bridge for _ in bridges)
    return w_top / (w_top + w_bridge)


def balance(temp, top_cm=soft_cm, bridge_cm=soft_cm):
    return brentq(lambda d: top_fraction(d, temp, top_cm, bridge_cm) - 0.5,
                  -30, 30, xtol=1e-12)


delta_formula = R * T * np.log(2) / 1000
delta_sum = balance(T)
assert abs(delta_sum - delta_formula) < 1e-8
assert abs(delta_formula - 2.9) < 0.05
for temp in (300.0, 700.0):
    assert abs(balance(temp) - R * temp * np.log(2) / 1000) < 1e-8
    ratio = 0.5 * 2 ** (T / temp)
    assert abs(top_fraction(delta_sum, temp) - ratio / (1 + ratio)) < 1e-8
assert abs(top_fraction(0.0, T) - 1 / 3) < 1e-12

# Unequal vibrations: level sums against the closed harmonic form.
delta_vib = balance(T, soft_cm, stiff_bridge_cm)
u_top = h * c * 100 * soft_cm / (k * T)
u_bridge = h * c * 100 * stiff_bridge_cm / (k * T)
q_ratio = np.sinh(u_top / 2) / np.sinh(u_bridge / 2)
assert abs(delta_vib - R * T * np.log(2 * q_ratio) / 1000) < 1e-8


def spring(wavenumber):
    return mass_u * atomic_mass * (2 * np.pi * c * 100 * wavenumber) ** 2


def cell_balance(wavenumber, points):
    """Classical integral over one cell; potential is the lower envelope of
    equal parabolic wells; a molecule is counted at its nearest site."""
    s = (np.arange(points) + 0.5) / points
    x, y = np.meshgrid(s, s, indexing="ij")

    def nearest_sq(centres):
        return np.min([(x - p) ** 2 + (y - r) ** 2 for p, r in centres], axis=0)

    d_top = nearest_sq([(0, 0), (1, 0), (0, 1), (1, 1)])
    d_bridge = nearest_sq([(0.5, 0), (0.5, 1), (0, 0.5), (1, 0.5)])
    scale = spring(wavenumber) * (lattice_nm * 1e-9) ** 2 / (2 * k * T)
    at_top = d_top < d_bridge

    def difference(delta):
        v = np.minimum(scale * d_top - 1000 * delta / (R * T), scale * d_bridge)
        w = np.exp(-v)
        return w[at_top].sum() / w.sum() - 0.5

    return brentq(difference, -10, 20, xtol=1e-10)


delta_narrow = cell_balance(200.0, 400)
assert abs(delta_narrow - delta_formula) < 1e-4
delta_soft = cell_balance(soft_cm, 400)
assert abs(delta_soft - cell_balance(soft_cm, 200)) < 0.005
sigma_nm = np.sqrt(k * T / spring(soft_cm)) * 1e9


def pair_balance(size, block_neighbours):
    """Exact enumeration of two molecules on a periodic lattice."""
    t_sites, b_sites = make_sites(size)
    sites = [(p, 1) for p in t_sites] + [(p, 0) for p in b_sites]
    period = 2 * size
    counts = np.zeros(3)
    for (p, is_top_p), (r, is_top_r) in combinations(sites, 2):
        dx = abs(p[0] - r[0])
        dy = abs(p[1] - r[1])
        dx = min(dx, period - dx)
        dy = min(dy, period - dy)
        if block_neighbours and dx * dx + dy * dy < 4:
            continue
        counts[is_top_p + is_top_r] += 1
    n_top = np.arange(3)

    def difference(delta):
        w = counts * np.exp(n_top * 1000 * delta / (R * T))
        return (w * (n_top - 1)).sum() / w.sum()

    return brentq(difference, -30, 30, xtol=1e-12)


delta_single = pair_balance(4, False)
delta_block = pair_balance(4, True)
delta_dilute = pair_balance(12, True)
delta_dilute_single = pair_balance(12, False)
assert abs(delta_dilute - delta_formula) < abs(delta_block - delta_formula) / 8
assert (abs(delta_dilute_single - delta_formula)
        < abs(delta_single - delta_formula) / 8)

print(f"Temperature: {T:.0f} K")
print(f"Top sites on 4 x 4 lattice: {len(tops)}")
print(f"Bridge sites on 4 x 4 lattice: {len(bridges)}")
print(f"Gas constant R: {R:.4f} J/(mol K)")
print(f"RT: {R * T / 1000:.4f} kJ/mol")
print(f"ln 2: {np.log(2):.4f}")
print(f"Entropy R ln 2: {R * np.log(2):.3f} J/(mol K)")
print(f"Balance energy, formula: {delta_formula:.3f} kJ/mol")
print(f"Balance energy, site and level sum: {delta_sum:.3f} kJ/mol")
print(f"Balance energy, narrow-well integral: {delta_narrow:.3f} kJ/mol")
print(f"Balance energy converted: {delta_formula * 1e6 / (N_A * e):.1f} meV")
occupancy = np.exp(1000 * delta_sum / (R * T))
print(f"Top/bridge occupation per site at balance: {occupancy:.3f}")
print(f"Top fraction at zero advantage: {top_fraction(0.0, T):.3f}")
for temp in (300.0, 700.0):
    print(f"Balance energy at {temp:.0f} K: {balance(temp):.3f} kJ/mol")
    print(f"Top fraction at {temp:.0f} K, advantage fixed at 500 K value: "
          f"{top_fraction(delta_sum, temp):.3f}")
print("Neglected effects, rough CO on Ni(100) inputs, 500 K:")
print(f"Lattice constant: {lattice_nm:.2f} nm; mass: {mass_u:.0f} u")
print(f"Soft mode: {soft_cm:.0f} cm^-1")
print(f"Trial stiffer bridge mode: {stiff_bridge_cm:.0f} cm^-1")
print(f"Partition function ratio bridge/top: {q_ratio:.4f}")
print(f"Balance energy, unequal mode: {delta_vib:.3f} kJ/mol")
print(f"Thermal displacement, soft mode: {sigma_nm:.3f} nm")
print(f"Distance from site to dividing line: {lattice_nm / 4:.4f} nm")
print(f"Balance energy, overlapping soft wells, nearest-site counting: {delta_soft:.2f} kJ/mol")
print(f"Shift with nearest-site counting (sign depends on counting rule): {delta_soft - delta_formula:+.2f} kJ/mol")
print(f"Two molecules on 4 x 4 (extended layer this dense shifts about twice as much): {2 / len(tops):.3f} per surface atom")
print(f"Balance energy, single occupancy only: {delta_single:.3f} kJ/mol")
print(f"Balance energy, close sites blocked: {delta_block:.3f} kJ/mol")
print(f"Two molecules on 12 x 12 (not an extended layer): {2 / 144:.4f} per surface atom")
print(f"Balance energy there, close sites blocked: {delta_dilute:.3f} kJ/mol")
print("all good")
```

Output:

```
Temperature: 500 K
Top sites on 4 x 4 lattice: 16
Bridge sites on 4 x 4 lattice: 32
Gas constant R: 8.3145 J/(mol K)
RT: 4.1572 kJ/mol
ln 2: 0.6931
Entropy R ln 2: 5.763 J/(mol K)
Balance energy, formula: 2.882 kJ/mol
Balance energy, site and level sum: 2.882 kJ/mol
Balance energy, narrow-well integral: 2.882 kJ/mol
Balance energy converted: 29.9 meV
Top/bridge occupation per site at balance: 2.000
Top fraction at zero advantage: 0.333
Balance energy at 300 K: 1.729 kJ/mol
Top fraction at 300 K, advantage fixed at 500 K value: 0.614
Balance energy at 700 K: 4.034 kJ/mol
Top fraction at 700 K, advantage fixed at 500 K value: 0.451
Neglected effects, rough CO on Ni(100) inputs, 500 K:
Lattice constant: 0.25 nm; mass: 28 u
Soft mode: 50 cm^-1
Trial stiffer bridge mode: 100 cm^-1
Partition function ratio bridge/top: 0.4987
Balance energy, unequal mode: -0.011 kJ/mol
Thermal displacement, soft mode: 0.041 nm
Distance from site to dividing line: 0.0625 nm
Balance energy, overlapping soft wells, nearest-site counting: 3.53 kJ/mol
Shift with nearest-site counting (sign depends on counting rule): +0.65 kJ/mol
Two molecules on 4 x 4 (extended layer this dense shifts about twice as much): 0.125 per surface atom
Balance energy, single occupancy only: 2.950 kJ/mol
Balance energy, close sites blocked: 2.663 kJ/mol
Two molecules on 12 x 12 (not an extended layer): 0.0139 per surface atom
Balance energy there, close sites blocked: 2.860 kJ/mol
all good
```
